# Why relativity reverses the caesium–francium trend in ionisation energy and polarisability

**Q.** Going down the alkali metals, I expect the outer electron to be held more loosely and to respond more strongly to an electric field. Francium breaks the pattern: it has a higher ionisation energy than caesium and a lower polarisability. I am told this is relativity. How could one show it, given that nobody can switch relativity off in the laboratory?

**A.** One can switch it off in a calculation by letting the speed of light \(c\) go to infinity and changing nothing else. In Hartree atomic units the physical value is \(c=137.04\).

The model is one valence electron outside a closed-shell ion. The ion, with electron density \(n(r)\), is solved self-consistently, and the valence electron then moves in its fixed field

\[
v(r)=v_{\rm nuc}(r)+v_{\rm H}(r)-\left(\frac{3n(r)}{\pi}\right)^{1/3}.
\]

The terms are the attraction of a small, uniformly charged nucleus, the electrostatic (Hartree) repulsion of the core, and exchange in the local density approximation. The ion has charge \(+1\) and \(n\) dies off quickly, so \(v\to-1/r\) far out. With the core frozen, the ionisation energy is \(I=-\varepsilon\), where \(\varepsilon\) is the energy of the lowest s level above the core: 6s in Cs, 7s in Fr. Correlation and the response of the core are left out. The exchange term keeps this nonrelativistic form for both values of \(c\), so the relativistic correction to exchange itself is left out too.

**Q.** Where does \(c\) enter?

**A.** In the radial Dirac equations. With large and small components \(P\) and \(Q\), and energy counted from the rest energy,

\[
c\left(P'+\frac{\kappa}{r}P\right)=(\varepsilon-v+2c^2)Q,\qquad
c\left(-Q'+\frac{\kappa}{r}Q\right)=(\varepsilon-v)P .
\]

Here \(\kappa=-1\) for s, \(+1\) for p\(_{1/2}\) and \(-2\) for p\(_{3/2}\). Put \(Q=q/(2c)\), divide the first equation by \(c\) and multiply the second by 2:

\[
P'+\frac{\kappa}{r}P=Mq,\qquad -q'+\frac{\kappa}{r}q=2(\varepsilon-v)P,\qquad
M=1+\frac{\varepsilon-v}{2c^2}.
\]

Now \(c\) appears in \(M\) alone. For \(c\to\infty\), \(M=1\) and \(q=P'+\kappa P/r\). Inserting this in the second equation, the terms in \(P'/r\) cancel and leave

\[
-P''+\frac{\kappa(\kappa+1)}{r^2}P=2(\varepsilon-v)P .
\]

Since \(\kappa(\kappa+1)=l(l+1)\), this is the radial Schrödinger equation.

**Q.** And does the model give the reversal?

**A.** It does. The core and the valence electron can each be given either value of \(c\), so there are four cases. \(I\) is in hartree and the polarisability \(\alpha\) in bohr³.

| core \(c\) | valence \(c\) | \(I\) Cs | \(I\) Fr | \(\alpha\) Cs | \(\alpha\) Fr |
|---|---|---|---|---|---|
| infinite | infinite | 0.1763 | 0.1696 | 276 | 318 |
| infinite | physical | 0.1926 | 0.2198 | 206 | 140 |
| physical | infinite | 0.1697 | 0.1533 | 303 | 409 |
| physical | physical | 0.1850 | 0.1957 | 227 | 183 |

With \(c\) infinite throughout, francium is the more loosely bound and the more polarisable, continuing the trend from rubidium (0.1944 hartree, 190 bohr³). With the physical \(c\) throughout, both orders are reversed. In electronvolts, \(I\) goes from 4.80 (Cs) and 4.61 (Fr) to 5.03 and 5.33.

The second row isolates the **direct effect**: relativistic motion of the valence electron in an unchanged core field. It produces the reversal by itself. The third row isolates the **indirect effect**: the core field changes while the valence electron stays nonrelativistic. It works against the reversal.

**Q.** Why should relativistic motion bind the electron more tightly?

**A.** Compare the two solutions for an s electron in the same field \(v\). Let \(P_0,q_0,\varepsilon_0\) belong to \(M=1\), and \(P,q,\varepsilon\) to the relativistic \(M\). With \(\kappa=-1\) the equations read \(P'=Mq+P/r\) and \(q'=-q/r-2(\varepsilon-v)P\), and likewise for the other solution with \(M=1\). Then

\[
\begin{aligned}
(P_0q-Pq_0)'={}&\left(q_0+\frac{P_0}{r}\right)q-P_0\left[\frac{q}{r}+2(\varepsilon-v)P\right]\\
&-\left(Mq+\frac{P}{r}\right)q_0+P\left[\frac{q_0}{r}+2(\varepsilon_0-v)P_0\right]\\
={}&-(M-1)\,q\,q_0-2(\varepsilon-\varepsilon_0)P_0P .
\end{aligned}
\]

The terms in \(1/r\) have cancelled, and so have those in \(v\). Integrate from 0 to infinity. The left side vanishes, because the functions vanish at both ends, so

\[
\varepsilon-\varepsilon_0=-\frac{\int (M-1)\,q\,q_0\,dr}{2\int P_0P\,dr}
\approx-\frac{1}{4c^2}\int(\varepsilon_0-v)\,q_0^2\,dr .
\]

The last form is the leading order in \(1/c^2\), with \(\int P_0^2dr=1\). Wherever the kinetic energy \(\varepsilon_0-v\) is positive, the contribution lowers the level. It is weighted towards the nucleus, where \(-v\) is huge. In the outer tail the kinetic energy is negative, but there it is tiny compared with \(c^2\).

A one-electron ion shows that the factors are right. For 1s, \(P_0=2Z^{3/2}re^{-Zr}\), so \(q_0=P_0'-P_0/r=-ZP_0\). With \(\langle Z/r\rangle=Z^2\) the shift is \(-(Z^2/4c^2)(-Z^2/2+Z^2)=-Z^4/(8c^2)\), the known leading fine-structure shift.

**Q.** But the 7s electron spends its time far outside the core. Its mean radius must be several bohr.

**A.** It is 5.3 bohr in the nonrelativistic model. Yet an s orbital has inner loops that reach the nucleus, and the shift comes from there. To check this, the Fr level was also computed with \(M-1\) faded out smoothly beyond 0.1 bohr. This kept 96 % of the direct change in \(I\). The outer part of the orbital then follows: a more tightly bound electron has a faster-decaying tail, and with the core field unchanged the mean radius falls to 4.4 bohr (4.8 bohr when the core is relativistic too).

**Q.** Every alkali atom has such inner loops. Why does the effect win in francium?

**A.** Because it grows roughly as \(Z^2\), and this can be derived to leading order. Outside the core the field is \(-1/r\), so write

\[
\varepsilon=-\frac{1}{2\nu^2},\qquad \nu=n-\mu ,
\]

where \(n\) is now the principal quantum number. The quantum defect \(\mu\) records what the core does to the wave. A small change \(\delta\mu\) shifts the level by \(\delta\varepsilon=-\delta\mu/\nu^3\).

Near the nucleus, \(v\approx-Z/r\) and \(\varepsilon_0\) is negligible, so \(P_0''=-2ZP_0/r\). With \(x=Zr\) the regular solution is \(P_0=Af(x)\), \(f=\sqrt{x}\,J_1(s)\), \(s=\sqrt{8x}\), where \(J_k\) are Bessel functions.

The amplitude \(A\) follows from normalisation. Farther out the semiclassical form is \(P_0^2=(N^2/k)\cos^2(\text{phase})\), with \(k=\sqrt{2(\varepsilon_0-v)}\). The average of \(\cos^2\) is \(1/2\), so \(N^2=2/\int dr/k\). The quantisation rule \(\int k\,dr=\pi n+\text{const}\), differentiated with respect to energy, gives \(\int dr/k=\pi\,dn/d\varepsilon=\pi\nu^3\), for slowly varying \(\mu\). Hence \(N^2=2/(\pi\nu^3)\).

For large \(s\), \(J_1^2\to(2/\pi s)\cos^2(\text{phase})\), so the envelope of \(P_0^2\) is \(A^2\sqrt{x}/(\sqrt2\,\pi)\). Here \(k=\sqrt2\,Z/\sqrt{x}\), and equating the envelope to \(N^2/k\) gives \(A^2=2/(Z\nu^3)\).

Next, \(q_0=P_0'-P_0/r=ZA\,(df/dx-f/x)\). Using \((sJ_1)'=sJ_0\) and \(J_2=2J_1/s-J_0\), the bracket equals \(-\sqrt2\,J_2(s)\). Since \(dx/x=2\,ds/s\),

\[
\delta\varepsilon=-\frac{1}{4c^2}\int\frac{Z}{r}q_0^2\,dr
=-\frac{Z^3A^2}{4c^2}\int_0^\infty 4J_2^2\,\frac{ds}{s}.
\]

The integral of \(J_2^2/s\) is \(1/4\). To see this, use \(4J_2/s=J_1+J_3\), which gives \(J_2^2/s=(J_1J_2+J_2J_3)/4\). From \((J_0^2)'=-2J_0J_1\) one has \(\int J_0J_1ds=1/2\), and from \((J_k^2)'=J_{k-1}J_k-J_kJ_{k+1}\) the integrals of \(J_1J_2\) and \(J_2J_3\) have the same value. Therefore

\[
\delta\varepsilon=-\frac{Z^2}{2c^2\nu^3},\qquad \delta\mu=\frac{Z^2}{2c^2}.
\]

The full nuclear charge appears, although the electron sees charge 1 from outside.

**Q.** Does this estimate survive in a real, screened atom?

**A.** As a guide. It gives \(\delta\mu=0.081\) for Cs and 0.202 for Fr; the model gives 0.073 and 0.209. The ratio Fr/Cs is 2.9 in the model, against \((87/55)^2=2.5\). The differences have two parts. The leading-order integral, evaluated with the model's screened field and orbital in place of the bare Coulomb wave, gives 0.069 for Cs and 0.183 for Fr, 14 and 9 % below the estimate. Higher powers of \(Z/c\), which are not small in francium, where \(Z/c=0.63\), raise these to 0.073 and 0.209. The close agreement for francium is thus partly a cancellation.

The argument also predicts nearly the same \(\delta\mu\) for the next s level, because the inner wave hardly depends on \(\varepsilon\). The model gives 0.063 for Cs and 0.182 for Fr, 13 to 14 % below the values for the lowest level. The two s levels after that fall by only another 2 to 3 %, to about 0.76 (Cs) and 0.88 (Fr) of the estimate. The prediction thus holds well among the excited levels, and the lowest level stands somewhat apart.

The defects turn directly into energies. From \(\nu=1/\sqrt{2I}\), nonrelativistic Cs has \(\nu=1.684\) and Fr has \(\nu=1.717\). Subtracting the model's \(\delta\mu\) gives

\[
I_{\rm Cs}=\frac{1}{2(1.611)^2}=0.193,\qquad
I_{\rm Fr}=\frac{1}{2(1.508)^2}=0.220\ \text{hartree},
\]

as in the second row of the table. This is bookkeeping and not a check, because the model's \(\delta\mu\) was obtained from those same energies.

**Q.** Why does the relativistic core then weaken the binding?

**A.** Look at the change \(\Delta v\) in the core field. To first order it raises the valence level by its expectation value in the nonrelativistic 7s orbital. The Hartree part can be split by core shell:

\[
\Delta\varepsilon_l=\int \Delta\rho_l(r')\,g(r')\,dr',\qquad
g(r')=\int\frac{P_0^2(r)}{\max(r,r')}\,dr .
\]

Here \(\Delta\rho_l\) is the change in radial density of the shells with angular momentum \(l\), and \(g\) is the potential of the valence charge. Each shell keeps its number of electrons, and \(g\) falls as \(r'\) grows. A positive \(\Delta\varepsilon_l\) therefore means that, weighted by \(g\), charge has moved inwards and screens the nucleus better.

For Fr the s shells give \(+0.0085\) hartree and the p shells \(+0.0090\). The d and f shells give \(-0.0009\) and \(-0.0011\): on this measure they have moved outwards. The usual reason is that the contracted s and p shells screen them more; this calculation does not isolate that cause. Exchange adds \(+0.0020\). The sum predicts a change in \(I\) of \(-0.0175\), against \(-0.0163\) from solving the valence equation in the new field.

**Q.** So how does the balance come out?

**A.** For francium, in hartree,

\[
\underbrace{+0.0502}_{\text{direct}}\;\underbrace{-\,0.0163}_{\text{indirect}}\;\underbrace{-\,0.0078}_{\text{interaction}}\approx+0.0262 .
\]

The interaction is what remains because the two effects do not simply add. Its sign fits the picture that a contracted valence orbital feels the changed core more strongly. For caesium the corresponding sum is \(0.0163-0.0066-0.0010=+0.0087\).

Francium thus gains \(0.0262-0.0087=0.0175\) on caesium. Without relativity it lies 0.0068 below, so it ends 0.0107 hartree, or 0.29 eV, above.

This depends on the nonrelativistic loss being small. From Rb to Cs that loss is 0.0181; a loss of that size between Cs and Fr would have slightly outweighed the gain, and \(I\) would not have reversed.

**Q.** Does the polarisability follow just because the atom is smaller?

**A.** Size is one part; the excitation energies are the other. A field \(F\) along \(z\) adds \(Fz\) to the electron's energy. The first-order shift vanishes by symmetry, and setting the second-order shift equal to \(-\tfrac12\alpha F^2\) gives

\[
\alpha=2\sum_{p}\frac{|\langle p|z|s\rangle|^2}{\varepsilon_p-\varepsilon_s}
=2\sum_{p}A_j\frac{d_p^2}{\varepsilon_p-\varepsilon_s},\qquad
d_p=\int r\,(P_sP_p+Q_sQ_p)\,dr .
\]

The sum leaves out the p levels occupied in the core. For the angular factors \(A_j\), start from a spin-up s state. Multiplication by \(\cos\theta\) gives \(1/\sqrt3\) times the state with \(l=1\), \(m=0\), spin up, hence a total weight of \(1/3\). In that state \(\langle\mathbf L\cdot\mathbf S\rangle=0\). The operator \(\mathbf L\cdot\mathbf S\) equals \(-1\) for \(j=1/2\) and \(+1/2\) for \(j=3/2\), so the two weights \(w_j\) satisfy \(-w_{1/2}+\tfrac12w_{3/2}=0\) and \(w_{1/2}+w_{3/2}=1\). They are \(1/3\) and \(2/3\), and so \(A_{1/2}=1/9\) and \(A_{3/2}=2/9\). The small components have the same factors, because their angular parts follow from those of the large ones through \(\boldsymbol\sigma\cdot\hat{\mathbf r}\), which squares to one and commutes with \(\cos\theta\).

In these atoms the lowest p levels supply about 98 % or more of \(\alpha\). For francium without relativity they coincide, and

\[
\alpha\approx\frac23\,\frac{5.481^2}{0.0631}\approx317\ \text{bohr}^3 .
\]

With the physical \(c\),

\[
\alpha\approx2\left[\frac19\,\frac{4.967^2}{0.0760}+\frac29\,\frac{4.708^2}{0.0923}\right]\approx179\ \text{bohr}^3 .
\]

The remaining levels bring these to 318 and 183. The squared dipole integrals fall by 18 and 26 %, while the gaps grow by 20 and 46 %. Contraction and larger gaps therefore contribute comparably. In caesium the same changes are milder, and \(\alpha\) falls from 276 to 227, which leaves it above francium.

**Q.** My measured values differ from yours. Should I worry?

**A.** You should not use these as predictions. Roughly, the measured ionisation energies are 3.9 eV for Cs and 4.1 eV for Fr, and the measured polarisability of Cs is about 400 bohr³. That of Fr has not been measured; accurate many-body calculations give about 320 bohr³. The model binds too strongly by more than 1 eV, and its polarisabilities are little more than half these reference values.

The missing core polarisation cannot explain the overbinding, since it would add attraction. I suspect the local exchange potential, which may attract the valence electron too strongly at the edge of the core, but that is a conjecture. The calculation uses this one exchange potential throughout, so it does not show how strongly the size of the two reversals depends on that choice. Overbinding also makes \(\nu\) too small, and by \(\delta\varepsilon=-\delta\mu/\nu^3\) it enlarges the energy shift for a given \(\delta\mu\).

What the model supports is the comparison at fixed approximations: both reversals appear when \(c\) takes its physical value, and the direct effect on the valence electron drives them. The numerical check includes a separate integration of the francium level and a finite-field calculation of its polarisability.

## Values computed for the example and the checks

```
speed of light 137.0360 a.u.; 1 hartree = 27.21139 eV
nuclear radii (bohr): Rb 9.971e-05, Cs 1.158e-04, Fr 1.375e-04
I in hartree, mean radius <r> in bohr, alpha in bohr^3
Rb core c inf  valence c inf : I 0.19437  <r> 4.508  alpha 189.9
Rb core c inf  valence c phys: I 0.20186  <r> 4.387  alpha 167.5
Rb core c phys valence c inf : I 0.19131  <r> 4.558  alpha 197.3
Rb core c phys valence c phys: I 0.19860  <r> 4.436  alpha 174.1
Cs core c inf  valence c inf : I 0.17630  <r> 5.031  alpha 276.1
Cs core c inf  valence c phys: I 0.19263  <r> 4.731  alpha 206.0
Cs core c phys valence c inf : I 0.16967  <r> 5.163  alpha 302.7
Cs core c phys valence c phys: I 0.18502  <r> 4.857  alpha 226.5
Fr core c inf  valence c inf : I 0.16955  <r> 5.278  alpha 318.4
Fr core c inf  valence c phys: I 0.21979  <r> 4.444  alpha 139.7
Fr core c phys valence c inf : I 0.15327  <r> 5.661  alpha 408.8
Fr core c phys valence c phys: I 0.19572  <r> 4.776  alpha 182.5
infinite c, I in eV: Rb 5.289, Cs 4.797, Fr 4.614
infinite c, Fr minus Cs: I -0.00675 hartree, alpha +42.4 bohr^3
physical c, I in eV: Rb 5.404, Cs 5.035, Fr 5.326
physical c, Fr minus Cs: I +0.01070 hartree, alpha -44.0 bohr^3
resonance ns->np1/2, np3/2: gaps (hartree), radial dipoles (bohr)
Cs c inf : gaps 0.06664 0.06664  dipoles 5.244 5.244  share of alpha 99.7 %
Cs c phys: gaps 0.07126 0.07680  dipoles 5.064 5.003  share of alpha 99.3 %
Fr c inf : gaps 0.06312 0.06312  dipoles 5.481 5.481  share of alpha 99.7 %
Fr c phys: gaps 0.07602 0.09232  dipoles 4.967 4.708  share of alpha 98.0 %
relativistic change of I (hartree)
Rb: direct +0.00748  indirect -0.00307  interaction -0.00019  total +0.00422
Cs: direct +0.01633  indirect -0.00663  interaction -0.00098  total +0.00872
Fr: direct +0.05024  indirect -0.01628  interaction -0.00778  total +0.02617
direct change of quantum defect (no unit)
Rb: ns 0.0300  (n+1)s 0.0259  bare Coulomb 0.0371
Cs: ns 0.0730  (n+1)s 0.0626  bare Coulomb 0.0841
Fr: ns 0.2090  (n+1)s 0.1821  bare Coulomb 0.2274
defect change, ratio Fr/Cs 2.864; Z^2 ratio 2.502
Fr 7s level shift from core change, first order (hartree)
Hartree part: s shells +0.00847, p shells +0.00897, d shells -0.00086, f shells -0.00110
exchange part +0.00203; resulting change of I -0.01752
Fr direct effect kept with relativity faded out beyond 0.1 bohr: 96.0 %
Fr 7s level (hartree): basis -0.1957184, shooting -0.1957184
Fr alpha (bohr^3): sum 182.51, finite field 182.50
hydrogen test: I 0.5000000 hartree, alpha 4.50000 bohr^3
Sommerfeld levels Z=55, largest relative error 3.4e-09
virial ratio -V/T of ions, infinite c: Rb 2.000011, Cs 2.000028, Fr 2.000085
```
